# Nonparabolicity and the alloy scattering rate of InGaAs at 0.2 eV

## Question

An electron moves in the lowest conduction valley of a random alloy $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{As}$. Its energy $E$ is measured from the band edge and obeys the Kane dispersion

$$\frac{\hbar^2k^2}{2m}=E(1+\alpha E),$$

where $m$ is the band-edge mass and $\alpha$ the nonparabolicity. Indium and gallium occupy the cation sites independently, with probabilities $x$ and $1-x$. Exchanging one for the other changes the potential energy in that cell by $U$. The range of this change is short compared with the electron wavelength.

Use these rough typical values for the alloy lattice-matched to InP: $x=0.53$, $m=0.042\,m_0$, $\alpha=1.2\ \mathrm{eV^{-1}}$, cubic lattice constant $a=0.587$ nm and $U=0.5$ eV. The electron energy is $E=0.2$ eV. In parts (a) to (d), set the overlap of the cell-periodic Bloch functions to one.

**(a)** Find the mean squared matrix element of the alloy disorder between two different plane-wave states.

**(b)** Obtain the scattering rate in terms of the density of states. Does the momentum relaxation rate differ from it?

**(c)** By what factor does nonparabolicity multiply the rate at 0.2 eV, relative to a parabolic band with the same $m$, $U$, $x$ and $a$ at the same energy? Give both rates.

**(d)** Examine the factor for small and large $\alpha E$. How does it change if the two bands are compared at equal $k$, or if the electron is confined to a plane?

**(e)** Model the band by one s state coupled to three p states, without spin-orbit coupling. Find the true Bloch overlap and correct the answer to (c), for both the scattering rate and the momentum relaxation rate.

**(f)** Judge how far the results apply to real InGaAs.

## Model answers

### (a) The disorder matrix element

Let $c_i=1$ if site $i$ holds indium and $c_i=0$ if it holds gallium. The average crystal is periodic and does not scatter; its potential belongs to the band structure. What scatters is the deviation

$$v_i=U(c_i-x),\qquad \langle v_i\rangle=0.$$

Its variance follows from the two possible values, $U(1-x)$ with probability $x$ and $-Ux$ with probability $1-x$:

$$\langle v_i^2\rangle=U^2\left[x(1-x)^2+(1-x)x^2\right]=U^2x(1-x).$$

A plane-wave state normalized in a volume $V$ with $N$ cation cells has weight $1/N$ in each cell. With unit Bloch overlap, and $\mathbf q=\mathbf k-\mathbf k'$,

$$M_{\mathbf k'\mathbf k}=\frac1N\sum_i v_i\,e^{i\mathbf q\cdot\mathbf R_i}.$$

In $\langle|M|^2\rangle$ the terms with $i\neq j$ contain $\langle v_i\rangle\langle v_j\rangle=0$, because the sites are independent. The $N$ diagonal terms remain, and their phases cancel:

$$\langle|M|^2\rangle=\frac{1}{N^2}\,N\,U^2x(1-x)=\frac{x(1-x)U^2\Omega}{V},\qquad \Omega=\frac VN.$$

The cubic cell of the zinc-blende lattice contains four cations, so $\Omega=a^3/4=0.0506\ \mathrm{nm^3}$. The result does not depend on $\mathbf q$: uncorrelated disorder scatters equally into all directions. Clustering or ordering of the cations would restore the cross terms and a dependence on $\mathbf q$.

### (b) The scattering rate

The atoms are treated as static, so the electron keeps its energy, and the disorder does not turn its spin. To lowest order in the disorder, the golden rule gives

$$\Gamma(E)=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M|^2\rangle\,\delta(E_{\mathbf k'}-E).$$

Define the density of states per volume for one spin as $g(E)=V^{-1}\sum_{\mathbf k'}\delta(E_{\mathbf k'}-E)$. The volume cancels:

$$\Gamma(E)=\frac{2\pi}{\hbar}\,x(1-x)\,\Omega U^2\,g(E).$$

The momentum relaxation rate weights each event by $1-\cos\theta$, where $\theta$ is the angle between $\mathbf k$ and $\mathbf k'$. Here all directions are equally likely, so $\cos\theta$ averages to zero and the two rates are equal. This relies on unit overlap and is revised in (e).

### (c) The factor at 0.2 eV

Everything in $\Gamma$ except $g$ is held fixed in the comparison, so the required factor is the ratio of the densities of states. A volume $V$ contains $V/(2\pi)^3$ allowed wave vectors per unit volume of $k$ space. A shell of radius $k$ has volume $4\pi k^2dk$, hence

$$g=\frac{1}{(2\pi)^3}\,4\pi k^2\frac{dk}{dE}=\frac{k^2}{2\pi^2}\frac{dk}{dE}.$$

Differentiating the dispersion with respect to $E$ gives

$$\frac{\hbar^2k}{m}\frac{dk}{dE}=1+2\alpha E
\quad\Rightarrow\quad
\frac{dk}{dE}=\frac{m(1+2\alpha E)}{\hbar^2k}.$$

Insert this, and then $k=\sqrt{2mE(1+\alpha E)}/\hbar$:

$$g=\frac{mk(1+2\alpha E)}{2\pi^2\hbar^2}
=\frac{1}{4\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt{E(1+\alpha E)}\,(1+2\alpha E).$$

The parabolic band is the case $\alpha=0$. Division gives

$$R=\frac{\Gamma_{\rm Kane}(E)}{\Gamma_{\rm par}(E)}=(1+2\alpha E)\sqrt{1+\alpha E}.$$

With $\alpha E=1.2\times0.2=0.24$,

$$R=1.480\times\sqrt{1.24}=1.480\times1.114=1.65.$$

**The alloy scattering rate is multiplied by 1.65, an increase of 65%.** The square root appears because the nonparabolic band reaches 0.2 eV at a larger $k$, where the constant-energy sphere has more area. Part of that gain in area is used up in the velocity: $g$ is proportional to $k^2$ divided by the velocity, and the velocity $\hbar k/[m(1+2\alpha E)]$ contains one power of $k$. The factor 1.48 comes from the heavier effective mass $m(1+2\alpha E)$ in the same expression. This is the mass defined as momentum $\hbar k$ divided by velocity, not the one defined by the curvature of the band.

For the absolute rates, the densities of states are 0.01311 and 0.02161 $\mathrm{eV^{-1}nm^{-3}}$ for the parabolic and Kane bands. The common strength is

$$x(1-x)\Omega U^2=0.2491\times0.05057\times0.25=3.149\times10^{-3}\ \mathrm{eV^2\,nm^3}.$$

With $2\pi/\hbar=9546\ \mathrm{eV^{-1}ps^{-1}}$,

$$\Gamma_{\rm par}=9546\times3.149\times10^{-3}\times0.01311=0.39\ \mathrm{ps^{-1}},$$

$$\Gamma_{\rm Kane}=9546\times3.149\times10^{-3}\times0.02161=0.65\ \mathrm{ps^{-1}}.$$

These rates scale as $U^2$, so a small relative error in $U$ is doubled in them; their ratio does not contain $U$.

The density of states can also be counted. Take a cubic lattice of allowed $k$ points, obtain the nonparabolic energies by diagonalizing the s-p Hamiltonian of part (e), and count the points between 0.18 and 0.22 eV in each band. The ratio of the counts is 1.648, in agreement with the formula.

### (d) Limits and other comparisons

**Small $\alpha E$.** Expanding each factor to first order,

$$R\simeq(1+2\alpha E)\left(1+\tfrac12\alpha E\right)\simeq1+\tfrac52\alpha E.$$

At 0.2 eV this gives 1.60, slightly below 1.65. At the mean thermal energy of a nondegenerate parabolic band at 300 K, $\tfrac32k_BT=0.039$ eV, the full formula gives 1.12. In a nondegenerate gas the factor at 0.2 eV therefore describes hot electrons, not the low-field mobility. At an electron density of about $5\times10^{18}\ \mathrm{cm^{-3}}$ the Fermi level itself lies near 0.2 eV, and the factor then bears on low-field transport too, subject to the overlap correction of part (e).

**Large $\alpha E$.** Here $1+2\alpha E\to2\alpha E$ and $\sqrt{1+\alpha E}\to\sqrt{\alpha E}$, so $R\to2(\alpha E)^{3/2}$. The dispersion becomes linear in $k$, and $g$ grows as $E^2$ instead of $E^{1/2}$. This is a property of the formula. With $\alpha=1.2\ \mathrm{eV^{-1}}$ the limit requires energies well above 0.8 eV, where the alloy has other valleys and a single Kane band no longer describes it.

**Equal $k$.** An electron with the same $k$ in the parabolic band has the energy $E(1+\alpha E)=0.248$ eV. In $g=(k^2/2\pi^2)\,dk/dE$ the factor $k^2$ is now common to both bands, and the ratio of $dk/dE$ leaves

$$\frac{\Gamma_{\rm Kane}}{\Gamma_{\rm par}}\bigg|_{k}=1+2\alpha E=1.48.$$

A statement of the factor must therefore say what is held fixed.

**Motion in a plane.** Suppose one subband is occupied, its in-plane dispersion has the Kane form with $E$ measured from the subband edge, and its envelope across the layer does not change with energy. The ring $2\pi k\,dk$ replaces the spherical shell:

$$g_{2D}=\frac{1}{(2\pi)^2}\,2\pi k\frac{dk}{dE}=\frac{m(1+2\alpha E)}{2\pi\hbar^2}.$$

The factor at equal energy is then $1+2\alpha E$, because $k$ has cancelled. The values of $m$ and $\alpha$ must be those of the subband, which confinement can shift from the bulk values.

### (e) The Bloch overlap

Put the s state at energy zero and the three p states at $-G$. For a given $\mathbf k$, only the p state oriented along $\mathbf k$ couples to the s state, with strength $Pk$. With amplitudes $s$ and $p$,

$$Pk\,p=E\,s,\qquad Pk\,s-G\,p=E\,p.$$

The second equation gives $p=Pk\,s/(E+G)$. Inserted in the first, it gives

$$E(E+G)=P^2k^2\quad\Rightarrow\quad E\left(1+\frac EG\right)=\frac{P^2}{G}k^2.$$

This is the Kane dispersion, with $\alpha=1/G$ and $\hbar^2/2m=P^2/G$. The same coupling that bends the band therefore mixes p character into the electron state. The ratio of weights is

$$\frac{p^2}{s^2}=\frac{P^2k^2}{(E+G)^2}=\frac{E}{E+G}=\frac{\alpha E}{1+\alpha E}.$$

Normalization, $s^2+p^2=1$, fixes the weights:

$$A=s^2=\frac{1+\alpha E}{1+2\alpha E}=0.838,\qquad B=p^2=\frac{\alpha E}{1+2\alpha E}=0.162.$$

The s parts of the initial and final states are identical. The p parts point along $\mathbf k$ and $\mathbf k'$, and their scalar product is $\cos\theta$. The overlap is therefore $A+B\cos\theta$. It equals one for forward scattering and $A-B$ for backscattering.

The rate contains the square of the overlap, averaged over directions. With $c=\cos\theta$, odd powers of $c$ integrate to zero and $c^2$ averages to $1/3$:

$$F=\frac12\int_{-1}^{1}(A+Bc)^2dc=A^2+\frac{B^2}{3}=0.711.$$

For momentum relaxation the weight $1-c$ also retains the cross term:

$$F_m=\frac12\int_{-1}^{1}(1-c)(A+Bc)^2dc=A^2+\frac{B^2}{3}-\frac{2AB}{3}=0.620.$$

The corrected factors are

$$RF=1.648\times0.711=1.17,\qquad RF_m=1.648\times0.620=1.02.$$

The increase in the scattering rate falls from 65% to 17%, and the momentum relaxation rate is nearly that of the parabolic band. The expansion in $\alpha E$ shows why. To first order $A\simeq1-\alpha E$ and $B\simeq\alpha E$, so $F\simeq1-2\alpha E$ and $F_m\simeq1-\tfrac83\alpha E$. Hence

$$RF\simeq1+\tfrac12\alpha E,\qquad RF_m\simeq1-\tfrac16\alpha E.$$

To this order the loss of overlap cancels the mass factor $1+2\alpha E$ in the scattering rate, and more than cancels it in momentum relaxation. The first-order value of $RF_m$ at 0.2 eV is 0.96; the higher orders raise it to 1.02.

The overlap enters in this form if the disorder shifts s and p states by the same $U$. If it acts on s states alone, the amplitude is $AU$ in all directions. Both rates are then multiplied by $RA^2=1.16$. In general, if the p states shift by $rU$, the amplitude is $U(A+rBc)$, so $F=A^2+r^2B^2/3$ and $F_m=F-2rAB/3$. For $|r|\le1$ the factor $RF$ stays between 1.16 and 1.17, while $RF_m$ runs from 1.02 at $r=1$ to 1.32 at $r=-1$. The near cancellation in momentum relaxation thus depends on how the disorder acts on the p states, whereas the scattering rate hardly does. The case $r=1$ would leave the gap independent of $x$, which is not true of InGaAs: the gap falls by about 1.1 eV from GaAs to InAs. Rough band offsets, with indium lowering the conduction edge by about 0.86 eV and raising the valence edge by about 0.21 eV, suggest $r\approx-0.24$ and $RF_m\approx1.19$.

### (f) The real alloy

**Band structure.** Lattice-matched InGaAs is used as a channel material in high-mobility transistors. With a rough gap of 0.74 eV, the s-p model would give $\alpha=1/G=1.35\ \mathrm{eV^{-1}}$ and $R=1.74$. An eight-band model adds a spin-orbit splitting of 0.33 eV and the free-electron kinetic energy, with the edge mass held at $0.042\,m_0$. Its dispersion at 0.2 eV corresponds to $\alpha=1.115\ \mathrm{eV^{-1}}$. The chosen 1.2 lies between these values. The eight-band factors are 1.59 with unit overlap, 1.14 with the calculated overlap, and 1.00 for momentum relaxation, the last two for equal shifts of s and p states ($r=1$). With $r\approx-0.24$, closer to the real alloy, they are 1.13 and 1.16, so the value 1.00 should not be carried over to InGaAs. This model still leaves out more distant bands, and its input values are rough. Its Kane energy, fixed by the edge mass, is 18.8 eV. If it is raised to 22–25 eV and a constant remote-band term restores the edge mass, the effective $\alpha$ becomes 1.35–1.59 $\mathrm{eV^{-1}}$, the unit-overlap factor 1.74–1.90, and the factor with overlap ($r=1$) 1.17–1.20.

Cooling widens the gap. If it grows to about 0.81 eV and $\alpha$ falls in inverse proportion, $R$ becomes 1.59. The uncertainty in $\alpha$ thus moves the unit-overlap factor by some 5%, or up to 15% with the larger Kane energies, while the assumption of unit overlap itself changes it from 1.65 to about 1.15. For this factor, the overlap therefore matters more than the exact value of $\alpha$. In a thin channel the planar density of states of part (d) is needed as well.

**Other scattering.** Polar optical phonons also scatter the electron. Take the Fröhlich coupling as given, $|M_q|^2=C/(Vq^2)$ with

$$C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),$$

and rough values $\hbar\omega=34$ meV, $\varepsilon_s=13.9$ and $\varepsilon_\infty=11.6$. Since $q^2=k^2+k'^2-2kk'c$, the average of $1/q^2$ over directions is

$$\frac12\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}=\frac{1}{2kk'}\ln\frac{k+k'}{|k-k'|}.$$

Multiply this by $(2\pi/\hbar)\,C\,g(E')$. For emission, $E'=E-\hbar\omega$ and the thermal factor is $n+1$; for absorption, $E'=E+\hbar\omega$ and the factor is $n$, where $n$ is the Bose occupation. With Kane states and unit overlap, the sum at 300 K is 8.2 $\mathrm{ps^{-1}}$. Alloy scattering then supplies about 7% of the combined rate. With this phonon rate held fixed, raising the alloy rate from 0.39 to 0.65 $\mathrm{ps^{-1}}$ raises the total by only 3%. With the overlap of part (e) included in both processes, the alloy rate rises only to 0.46 $\mathrm{ps^{-1}}$, which adds about 1% to the total. Nonparabolicity also raises the phonon rate, from 6.7 $\mathrm{ps^{-1}}$ in the parabolic band to 8.2, or 7.4 with overlap; counting this, the total rises by 24%, or 10% with overlap. The alloy share grows with $U^2$: for $U=1$ eV it would be 24% rather than 7%. These shares refer to the scattering rate. Polar scattering favours small angles, so alloy disorder has a larger share in momentum relaxation: about 18% with unit overlap and $U=0.5$ eV, when polar events are weighted by $1-(k'/k)\cos\theta$.

**Validity of the golden rule.** The combined rate broadens the level by $\hbar\Gamma=5.8$ meV, or 3% of $E$, so the energy is still well defined. Repeated scattering on one site adds an out-of-phase amplitude of relative size $\pi g\Omega U=1.7\times10^{-3}$, which changes the rate only by an amount of the order of the square of this number. The in-phase part depends on the whole band and is not calculated here; it is assumed to be contained in an effective $U$ common to both bands.

**Final states.** At an electron density of $10^{17}\ \mathrm{cm^{-3}}$ and 300 K, the occupation at 0.2 eV is $2\times10^{-4}$, so blocking of final states is negligible. The L valleys, taken roughly 0.5 eV above the band edge, lie 0.3 eV above the electron and cannot be reached elastically. Creating an electron-hole pair requires at least the gap energy, which exceeds $E$ by 0.54 eV. At energies where the L valleys can be reached, the single-band factor no longer describes all of the alloy scattering. Pair creation, where it is possible, is a separate process that the factor does not describe.

The numerical output below lists the inputs and the main results.

## Table of computed values

```
Energy E: 0.200 eV
Nonparabolicity alpha: 1.20 1/eV
alpha E: 0.240 (no unit)
Edge mass: 0.042 m0
Indium fraction: 0.53 (no unit)
Lattice constant: 0.587 nm
Volume per cation: 0.05057 nm^3
Site energy U: 0.50 eV
Factor from larger k: 1.1136 (no unit)
Factor from lower velocity: 1.4800 (no unit)
RATE MULTIPLIER R, unit overlap: 1.6481 (no unit)
R from counted k points: 1.6482 (no unit)
Linear estimate 1+5 alpha E/2: 1.6000 (no unit)
Parabolic energy at the same k: 0.2480 eV
Counted ratio at equal k: 1.4805 (no unit)
R at E = 1.5 kT, 300 K: 1.1182 (no unit)
1.5 kT at 300 K: 0.0388 eV
g parabolic, one spin: 0.01311 1/(eV nm^3)
g Kane, one spin: 0.02161 1/(eV nm^3)
Alloy rate, parabolic: 0.3941 1/ps
Alloy rate, Kane: 0.6495 1/ps
s weight A: 0.8378 (no unit)
p weight B: 0.1622 (no unit)
Mean squared overlap: 0.7107 (no unit)
Multiplier with overlap: 1.1713 (no unit)
Same, s-only disorder: 1.1569 (no unit)
Same, momentum relaxation: 1.0221 (no unit)
Gap: 0.74 eV; split-off: 0.33 eV
Eight-band effective alpha: 1.1150 1/eV
Eight-band R, unit overlap: 1.5935 (no unit)
Eight-band R with overlap: 1.1403 (no unit)
Eight-band, momentum: 0.9979 (no unit)
R for alpha = 1.10 1/eV: 1.5905 (no unit)
Two-band alpha = 1/gap: 1.3514 1/eV
R for alpha = 1/gap: 1.7363 (no unit)
Cold gap: 0.81 eV
R, alpha scaled to cold gap: 1.5884 (no unit)
Phonon energy: 34.0 meV
Dielectric constants: 13.9, 11.6 (no unit)
Polar phonon rate, 300 K: 8.161 1/ps
Level broadening: 5.799 meV
Broadening / E: 0.0290 (no unit)
pi g Omega U: 1.72e-03 (no unit)
Electron density: 1.0e+17 cm^-3
Fermi level from band edge: -0.0193 eV
Occupancy at E: 2.07e-04 (no unit)
L valleys above E by: 0.30 eV
Gap exceeds E by: 0.54 eV
```
